# Flexoelectric Normal Polarization Inside an Ising 180 Degree Ferroelectric Wall

Take a flat wall across which the polarization reverses from $-75$ to $+75\ \mu\mathrm{C/cm^2}$, always parallel to the wall plane. Neither domain has any polarization along the wall normal. Yet when the energy of this wall is made stationary numerically, with rough parameters for tetragonal PbTiO$_3$, a normal component appears: $-0.18\ \mu\mathrm{C/cm^2}$ at $0.23$ nm to the right of the centre and $+0.18\ \mu\mathrm{C/cm^2}$ at the same distance to the left. With the flexoelectric coefficients $f_{11}$ and $f_{44}$ set to zero it vanishes. What drives it, and why is it odd?

## 1. The simplest case: one strain

Let $x$ be the wall normal and let all fields depend on $x$ alone. Write $P=P_3$ for the reversing component and $p=P_1$ for the normal one, and set $P_2=0$. The parent phase is cubic. A prime means $d/dx$.

The strains $u_{22}$ and $u_{33}$ lie in the wall plane. Compatibility requires $u_{22}''=u_{33}''=0$, so strains that stay bounded are constant. They keep their domain values, which are the same on both sides because spontaneous strain is even in $P$. Let $S=u_{22}+u_{33}$. The normal strain $u_{11}$ can vary.

Flexoelectricity enters through the invariant
$$-\tfrac12 f_{11}(p\,u_{11}'-u_{11}p')=f_{11}u_{11}p'-\tfrac12 f_{11}(p\,u_{11})'.$$
The last term is a total derivative and does not affect the equations inside the crystal. The energy density that contains $u_{11}$ is therefore
$$\tfrac12C_{11}u_{11}^2+C_{12}Su_{11}-q_{12}u_{11}P^2-q_{11}u_{11}p^2+f_{11}u_{11}p'.$$
Here $C$ are stiffnesses and $q$ electrostrictive coefficients. The normal stress is the derivative of this expression with respect to $u_{11}$. Equilibrium makes it constant in $x$, and a mechanically free crystal makes it zero:
$$u_{11}=\frac{N}{C_{11}},\qquad N=q_{12}P^2+q_{11}p^2-C_{12}S-f_{11}p'.$$
This contains the strain proportional to $P^2$. Since $P=0$ at the centre, that part of $u_{11}$ differs from its domain value by $-q_{12}P_s^2/C_{11}$.

Substituting $u_{11}$ back gives $-N^2/(2C_{11})$. Its part linear in $p$ comes from the cross product with $-f_{11}p'$:
$$\frac{f_{11}}{C_{11}}(q_{12}P^2-C_{12}S)\,p'.$$
The constant multiplying $p'$ gives a total derivative. For the rest, $P^2p'=(P^2p)'-p(P^2)'$, which leaves
$$-\frac{f_{11}q_{12}}{C_{11}}\,p\,(P^2)'.$$
This has the form $-pE$, so $p$ feels an effective field proportional to the gradient of $P^2$. As $P^2$ is even about the centre, the field is odd. In a uniform domain it vanishes, as it must.

**Comparison with the full solution.** For the example, $f_{11}=3$ V, $q_{12}=0.427\times10^9$ V m/C and $C_{11}=175$ GPa, so the coefficient is
$$\frac{3\times0.427\times10^9}{175\times10^9}=0.0073\ \mathrm{V\,m^4/C^2}.$$
It is positive, so $p$ should be positive on the right. With $f_{44}=0$ the numerical peak there is indeed $+0.048\ \mu\mathrm{C/cm^2}$. The full wall has the opposite sign and a larger magnitude, so a contribution is missing.

## 2. The shear strain cannot be left out

The engineering shear $u_5=2u_{13}$ is also free to vary, since it is the slope of a displacement along $z$. Its energy, with the flexoelectric invariant again reduced by a total derivative, is
$$\tfrac12C_{44}u_5^2-q_{44}u_5pP+f_{44}u_5P'.$$
Zero shear stress on the wall plane gives
$$u_5=\frac{q_{44}pP-f_{44}P'}{C_{44}}.$$
Even with $p=0$, the changing polarization shears the wall. Substitution gives $-(q_{44}pP-f_{44}P')^2/(2C_{44})$, whose cross term is
$$+\frac{f_{44}q_{44}}{C_{44}}\,pPP'=+\frac{f_{44}q_{44}}{2C_{44}}\,p(P^2)',$$
because $(P^2)'=2PP'$. Both linear terms now combine to $-\Lambda p(P^2)'$, with
$$\boxed{\Lambda=\frac{f_{11}q_{12}}{C_{11}}-\frac{f_{44}q_{44}}{2C_{44}}.}$$

The first part is the flexoelectric response to the $P^2$ strain. In the second, flexoelectricity produces a shear proportional to $P'$, and electrostriction turns it into a force on $p$. Both are of first order in the flexoelectric coefficients and have the same spatial form. A calculation that keeps only the $P^2$ strain therefore has the right symmetry but in general the wrong amplitude, and possibly the wrong sign.

The coefficient $f_{12}$ enters as $f_{12}Sp'$. Since $S$ is constant, this is a total derivative and drops out.

**Limit: balanced channels.** Setting $\Lambda=0$ gives
$$f_{44}=\frac{2f_{11}q_{12}C_{44}}{C_{11}q_{44}}=0.217\ \mathrm V$$
for the example, with $f_{11}=3$ V and the other inputs held fixed. The full numerical solution then has $|p|$ no larger than $4\times10^{-6}\ \mu\mathrm{C/cm^2}$, though both flexoelectric coefficients are nonzero. This remainder is grid error: at $\Lambda=0$, $p=0$ solves the continuum equations exactly (section 3). It is the combination $\Lambda$ that matters.

With the example's $f_{44}=1$ V, $q_{44}=7.493\times10^9$ V m/C and $C_{44}=111$ GPa, the shear part is $-7.493/(2\times111)=-0.0338$. The sum is
$$\Lambda=0.00732-0.03375=-0.0264\ \mathrm{V\,m^4/C^2},$$
which accounts for the reversed sign.

## 3. The wall that supplies the drive

Let the local and gradient energies be
$$\tfrac a2(p^2+P^2)+\tfrac b4(p^4+P^4)+\tfrac c2p^2P^2+\tfrac12g_{11}p'^2+\tfrac12g_{44}P'^2.$$
The couplings to the in-plane strains are $-q_{11}u_{33}P^2-q_{12}u_{22}P^2-q_{12}Sp^2$. At $p=0$, adding the terms left by eliminating $u_{11}$ and $u_5$ gives
$$-\tilde g_{44}P''+a_wP+b_wP^3=0,\qquad \tilde g_{44}=g_{44}-\frac{f_{44}^2}{C_{44}},$$
$$a_w=a-2(q_{12}u_{22}+q_{11}u_{33})+\frac{2q_{12}C_{12}S}{C_{11}},\qquad b_w=b-\frac{2q_{12}^2}{C_{11}}.$$
Try $P=P_s\tanh(x/w)$. Two derivatives give
$$P''=-\frac{2}{w^2}\left(P-\frac{P^3}{P_s^2}\right).$$
Matching powers of $P$ requires $a_w=-2\tilde g_{44}/w^2$ and $b_w=-a_w/P_s^2$. Hence
$$w=\sqrt{\frac{2\tilde g_{44}}{|a_w|}}.$$

In the example, $a$ and $b$ are chosen so that a stress-free domain has $P_s=0.75\ \mathrm{C/m^2}$ and relative susceptibility 60 along $P$. With the spontaneous strains $u_{33}=Q_{11}P_s^2$ and $u_{11}=u_{22}=Q_{12}P_s^2$, stationarity and the curvature $-2a$ give
$$a=-\frac{1}{2\epsilon_0(60)},\qquad b=-\frac{a}{P_s^2}+2(q_{11}Q_{11}+2q_{12}Q_{12}).$$
The result is $a_w=-2.063\times10^9$ V m/C. With $\tilde g_{44}=9.10\times10^{-11}$ V m$^3$/C,
$$w=\sqrt{\frac{2\times9.10\times10^{-11}}{2.063\times10^9}}\ \mathrm m=0.30\ \mathrm{nm}.$$

Can this Ising profile now stand alone? Put $p=0$ into the full equation for $p$. Every term vanishes except $-\Lambda(P^2)'$, which is nonzero inside the wall. So a pure Ising wall is a solution only if $\Lambda=0$. The normal component is forced; it is not the result of an instability that needs a threshold.

## 4. What resists the normal component

A varying $p$ carries bound charge $-p'$. Let $\epsilon_b$ describe the polarization not contained in the soft mode. Then $D_1=\epsilon_bE_1+p$. Without free charge $D_1$ is constant, and it is zero because $E_1$ and $p$ vanish in the domains. Thus
$$E_1=-\frac p{\epsilon_b},$$
and the electrostatic energy is $\tfrac12\epsilon_bE_1^2=p^2/(2\epsilon_b)$.

The other terms quadratic in $p$ follow from the two eliminations. The square $-N^2/(2C_{11})$ gives $-(q_{11}/C_{11})(q_{12}P^2-C_{12}S)p^2$ and $-f_{11}^2p'^2/(2C_{11})$. The shear square gives $-q_{44}^2P^2p^2/(2C_{44})$. Collecting them as $\tfrac12Ap^2+\tfrac12\tilde g_{11}p'^2$,
$$A=a-2q_{12}S+\frac{2q_{11}C_{12}S}{C_{11}}+\left(c-\frac{2q_{11}q_{12}}{C_{11}}-\frac{q_{44}^2}{C_{44}}\right)P^2,$$
$$\tilde g_{11}=g_{11}-\frac{f_{11}^2}{C_{11}}.$$
Varying the energy to first order in $p$ gives
$$\boxed{-\tilde g_{11}p''+K(x)p=\Lambda(P^2)',\qquad K=\frac1{\epsilon_b}+A(x).}$$

For $\epsilon_b=7\epsilon_0$, $1/\epsilon_b=16.1\times10^9$ V m/C. The coefficient $c$ is set by a relative susceptibility of 100 across $P$ in the domain. Then $K$ runs from $15.5\times10^9$ at the centre to $17.3\times10^9$ V m/C in the domain. The depolarizing field supplies most of the stiffness and keeps $p$ well below the value it would have without that field.

The derivation needs $\tilde g_{11}>0$ and $\tilde g_{44}>0$. Otherwise short-wave modulations lower the energy without limit in this model, and higher gradient terms are required. For modulations along $x$ (other directions bring in $f_{12}$ and further gradient coefficients) this means $|f_{11}|<\sqrt{g_{11}C_{11}}=5.9$ V and $|f_{44}|<\sqrt{g_{44}C_{44}}=3.3$ V.

## 5. Why the response is odd, and which way it points

Suppose $K>0$ and two bounded solutions exist. Their difference $r$ obeys $\tilde g_{11}r''=Kr$, so
$$(r^2)''=2r'^2+\frac{2K}{\tilde g_{11}}r^2\ge0.$$
A bounded convex function on the whole line is constant, and the equation then forces $r=0$. The solution is unique. Since $K$ is even and the drive is odd, $-p(-x)$ is also a solution. It must equal $p(x)$, so $p$ is odd.

For the sign, take $\Lambda>0$ and $x>0$, where the drive is positive. We have $p(0)=0$ and $p\to0$ far away. If $p$ were zero or negative somewhere in between, it would have an interior minimum with $p\le0$ and $p''\ge0$. The left side of the equation would then be zero or negative, a contradiction. So $p$ has the sign of $\Lambda$ on the right. For $\Lambda<0$ it points towards the centre from both sides.

Beyond first order, inversion about the wall centre turns any solution pair $(p,P)(x)$ into the solution $-(p,P)(-x)$. Odd pairs are therefore consistent with the nonlinear equations as well. The numerical solution was not forced to have an odd $p$: it started from an even bump of $2\ \mu\mathrm{C/cm^2}$, with only the end values and the wall position fixed, and still ended odd. Reversing $P$ in both domains left $p$ unchanged, as a drive containing $P^2$ requires. Exchanging the two domains therefore does not change the sense of $p$.

## 6. First limit: a wide wall

If the wall is much wider than $\lambda=\sqrt{\tilde g_{11}/K}$, the gradient term is small and
$$p\simeq\frac{\Lambda}{K}(P^2)'=\frac{2\Lambda P_s^2}{Kw}\,t(1-t^2),\qquad t=\tanh\frac xw.$$
The derivative of $t-t^3$ vanishes at $t=1/\sqrt3$, where the function is $2/(3\sqrt3)$. If also $K\simeq1/\epsilon_b$,
$$|p|_{\max}\simeq\frac{4\epsilon_b|\Lambda|P_s^2}{3\sqrt3\,w}.$$

To test the local law, $g_{44}$ was raised a hundredfold, with the other inputs fixed. The wall then has $w=3.1$ nm. The numerical $p$ differs from $\Lambda(P^2)'/K(x)$ by at most 0.6% of the peak.

For the original wall, with $\epsilon_b=6.20\times10^{-11}$ F/m, the simple estimate is
$$\frac{4(6.20\times10^{-11})(0.0264)(0.75)^2}{3\sqrt3\,(0.297\times10^{-9})}=2.4\times10^{-3}\ \mathrm{C/m^2},$$
or $0.24\ \mu\mathrm{C/cm^2}$. The full solution gives $0.18$. Even with the largest $K$, the local law would give $0.24\times16.1/17.3=0.22$. The stiffness alone does not explain the difference.

## 7. Second case: a narrow wall

Here $\lambda=0.093$ nm, about a third of $w$, so the gradient term must be kept. For constant $K$ the response to a point source is $G_0e^{-|x|/\lambda}$. Its slope jumps by $-2G_0/\lambda$, and a unit source requires $2\tilde g_{11}G_0/\lambda=1$. Hence
$$p_K(x)=\frac{\Lambda}{2\sqrt{K\tilde g_{11}}}\int_{-\infty}^{\infty}e^{-|x-y|/\lambda}\,(P^2)'(y)\,dy.$$
Since $\sqrt{K\tilde g_{11}}=K\lambda$ and $e^{-|x-y|/\lambda}/(2\lambda)$ has unit area, $p_K$ is the local value $\Lambda(P^2)'/K$ averaged over a distance of order $\lambda$. Such an average lies below the maximum of the local value, so the peak is lowered.

The variable $K$ can be enclosed between constants. Let $K_1\le K_2$, with $\Lambda>0$ and $x>0$. The difference $r=p_1-p_2$ obeys
$$-\tilde g_{11}r''+K_1r=(K_2-K_1)p_2\ge0,$$
and the minimum argument of section 5 gives $r\ge0$. A stiffer response is smaller everywhere on the right. For $\Lambda<0$ the same holds for magnitudes. Using the domain and centre values of $K$ gives bounds of $0.170$ and $0.184\ \mu\mathrm{C/cm^2}$ at the peak position. The full value, $0.177$, lies between them.

The separate channels now show one more feature. The peaks are $+0.048$ with $f_{44}=0$ and $-0.211\ \mu\mathrm{C/cm^2}$ with $f_{11}=0$. Their sum is $-0.163$, not $-0.177$. The factor $\Lambda$ is linear in the flexoelectric coefficients, but $\tilde g_{11}$ and $\tilde g_{44}$ are not: removing $f_{11}$ raises $\tilde g_{11}$ from $1.49$ to $2.00\times10^{-10}$ V m$^3$/C, and removing $f_{44}$ widens the wall. The linear equation, with these changes included, agrees with the full solution in all three cases to within 1% of the peak.

## 8. Charge and potential

Because $p$ vanishes on both sides, the total bound charge $-\int p'dx$ is zero. In the example the centre is positive and the flanks are negative. The peak field is
$$\frac{1.77\times10^{-3}}{6.20\times10^{-11}}=2.9\times10^7\ \mathrm{V/m}=0.29\ \mathrm{MV/cm}.$$

With $E_1=-\phi'$, $\phi'=p/\epsilon_b$. Taking $\phi=0$ in the domains and integrating the equation for $p$ from the centre to infinity gives
$$\phi(0)=-\Lambda P_s^2+\tilde g_{11}p'(0)+\int_0^\infty A\,p\,dx.$$
The first term is $14.9$ mV. The central bound charge density, $8.3\times10^{19}\,e/\mathrm{cm^3}$, means $p'(0)=-1.33\times10^7\ \mathrm{C/m^3}$, so the second term is $-2.0$ mV. The numerical potential is $12.6$ mV, which leaves $-0.3$ mV for the last term. In the wide wall of section 6 the ratio $\phi(0)/(-\Lambda P_s^2)$ rises to $0.98$.

## 9. How far this describes PbTiO$_3$

The polarization and susceptibilities are rough values for the tetragonal crystal near room temperature. The stiffnesses are rough cubic coefficients at fixed polarization. They are not the stiffnesses of the tetragonal crystal at fixed field, where the polarization also responds to strain and softens the polar axis. The gradient coefficients are assumed, and so are the flexoelectric ones, taken as a few volts with uncertain signs and sizes. The normal-strain channel is delicate as well. With $Q_{11}=0.089$ and $Q_{12}=-0.026\ \mathrm{m^4/C^2}$,
$$q_{12}=C_{11}Q_{12}+C_{12}(Q_{11}+Q_{12})=(-4.55+4.98)\times10^9\ \mathrm{V\,m/C},$$
a small difference of large terms. It changes sign at $Q_{12}=-0.028$ if the other inputs are fixed. In the example the shear part of $\Lambda$ dominates, so the sign of $p$ is set by the assumed sign of $f_{44}$. It is a property of the chosen parameters, not a prediction for the material.

The continuum assumption fails most clearly. A lattice spacing of $0.40$ nm is $1.35w$, and the shear at the centre reaches 2.3%. If the drive is written as $(P^2)'$ and derivatives are replaced by differences at that spacing, the peak is $0.10\ \mu\mathrm{C/cm^2}$ for a wall centred on a site and $0.05$ for one centred between sites. These values depend on how the differences are taken. On so coarse a lattice $2PP'$ is no longer equal to $(P^2)'$, and using it in the shear channel gives a larger drive next to the centre, so that the peak need not be reduced at all. The spacing therefore makes the amplitude uncertain without fixing the direction of the correction, and $0.18$ is at best an order of magnitude. An atomistic calculation would be needed to do better.

One omission could matter as much as flexoelectricity itself. Cubic symmetry also allows a direct energy term $-\kappa\,p(P^2)'$ that involves no strain. It would replace $\Lambda$ by $\Lambda+\kappa$ in the linear equation, and $\kappa$ has been set to zero here without evidence that it is small. An odd $p$ in a real wall is therefore not by itself proof of a flexoelectric origin.

The following effects move the number less. A tricritical sixth-order energy with the same $P_s$ and longitudinal susceptibility, and with $A(P)$ left unchanged, gives $0.173$. The feedback of $p$ changes $P$ by at most $5\times10^{-5}P_s$. If an assumed $10^{18}\ \mathrm{cm^{-3}}$ of electrons at 300 K followed the potential classically, their density would change by $6\times10^{17}\ \mathrm{cm^{-3}}$ at the centre, under 1% of the bound charge density there. This overestimates the response, because the potential is much narrower than the thermal wavelength of an electron, about 4 nm for the free mass.

Real walls can also tilt. A tilt of the wall plane by $\theta$ away from the polar axis gives the domains normal components $\pm P_s\sin\theta$, and these equal the flexoelectric peak at $\theta=2.4\times10^{-3}$ rad, or $0.14^\circ$. The tilt component persists into the domains and carries a net wall charge $2P_s\sin\theta$ in magnitude. The flexoelectric one is confined to the wall and carries none.

Finally, the wall must be stable against $P_2$. At $p=0$ its small fluctuations have the operator
$$-\tilde g_{44}\frac{d^2}{dx^2}+a-2q_{11}u_{22}-2q_{12}(u_{11}+u_{33})+cP^2.$$
Its lowest eigenvalue in the example is $+0.39\times10^9$ V m/C, so this model wall has no Bloch instability. The value depends on the rough inputs and falls if the transverse susceptibility is taken larger. It says nothing firm about the real crystal, where first-principles calculations have found a Bloch component in 180° walls at low temperature. If the eigenvalue were negative, $P_2$ would grow and the Ising starting point would have to be replaced. The complete values are in the numerical output.

## Computed results

```
Rough PbTiO3-like inputs
Ps = 75.0 uC/cm2
relative susceptibility along P = 60, across P = 100
background relative permittivity = 7
C11, C12, C44 = 175, 79, 111 GPa
Q11, Q12, Q44 = 0.089, -0.026, 0.0675 m4/C2
f11, f12, f44 = 3.0, 2.0, 1.0 V
g11, g44 = 2.00e-10, 1.00e-10 V m3/C
Derived coefficients
q11, q12, q44 = 11.467, 0.427, 7.493 1e9 V m/C
renormalized g11, g44 = 1.486e-10, 9.099e-11 V m3/C
a_wall = -2.063 1e9 V m/C
b_wall = 3.668 1e9 V m5/C3
Lambda, normal-strain part = 0.00732 V m4/C2
Lambda, shear part = -0.03375 V m4/C2
Lambda, total = -0.02643 V m4/C2
1/eps_b = 16.13 1e9 V m/C
K at centre, in domain = 15.53, 17.26 1e9 V m/C
wall half-width w = 0.297 nm
length lambda (domain K) = 0.093 nm
Full nonlinear solution
p at its peak on x>0 = -0.1774 uC/cm2
peak position = 0.230 nm
peak |p|/Ps = 2.37e-03
bracket at peak = 0.1696 to 0.1843 uC/cm2
simple wide-wall peak estimate = 0.2388 uC/cm2
peak |E1| = 0.286 MV/cm
potential at centre = 12.61 mV
-Lambda Ps^2 = 14.87 mV
P^2 part of u11, centre minus domain = -1.37e-03
shear strain u5 at centre = -0.0227
largest change of P by p, over Ps = 4.6e-05
Separate channels and limits
p peak with f44=0 = 0.0478 uC/cm2
p peak with f11=0 = -0.2112 uC/cm2
f44 that cancels Lambda = 0.217 V
largest |p| at cancellation = 3.9e-06 uC/cm2
wide-wall test: w = 3.11 nm, error of local law = 5.4e-03
wide-wall potential/(-Lambda Ps^2) = 0.983
lowest P2 stiffness in wall = 0.392 1e9 V m/C
Neglected effects
lattice spacing = 0.40 nm, spacing/w = 1.35
lattice p peak, centre on site = -0.0979 uC/cm2
lattice p peak, centre between = -0.0469 uC/cm2
tricritical energy, p peak = -0.1733 uC/cm2
kT/e at 300 K = 25.85 mV
bound charge at centre = 8.29e+19 e/cm3
assumed electron density = 1.0e+18 cm-3
its change at centre = 6.3e+17 cm-3
```
